Wannier-Stark ladder and Bessel states of a tilted tight-binding chain

1. Definitions and conventions

An electron of charge −e (e > 0) moves on an infinite chain of sites x = na, where n is any integer. Each site carries one orbital |n>, and different orbitals are orthogonal. A uniform field F > 0 points along +x. The electrostatic potential is −Fx, so the electron's potential energy is (−e)(−Fx) = +eFx. The Hamiltonian is

H = Σ_n (E0 + eFa n)|n><n| − t Σ_n (|n><n+1| + |n+1><n|), t > 0.

The field enters only through the site energies. Other bands and scattering are left out until section 7, and the chain has no ends except where a finite chain is named. Two quantities organize the problem: the energy step eFa between neighbouring sites, and the dimensionless number

γ = 2t/(eFa).

At F = 0 the Bloch states have energy E0 − 2t cos ka, a band of width 4t. Thus γ is half the bandwidth divided by the energy step.

The claim is that for every F > 0 the complete set of levels and normalized states is

E_m = E0 + m eFa, c_n^(m) = J_{n−m}(γ), m = 0, ±1, ±2, …

Here c_n = <n|ψ>, and J is the Bessel function, defined for integer order ν by

J_ν(x) = (1/2π) ∫_{−π}^{π} exp[i(νφ − x sin φ)] dφ.

The substitution φ → −φ turns the integral into its complex conjugate, so J_ν is real. The substitution φ → π − φ leaves sin φ unchanged and gives J_{−ν} = (−1)^ν J_ν.

2. Simple case: nearly isolated sites

For t = 0 each orbital is an eigenstate, with energy E0 + m eFa. Now let t be small compared with eFa. First-order perturbation theory gives the amplitudes on the two neighbours of site m:

c_{m+1} = (−t)/(E_m − E_{m+1}) = (−t)/(−eFa) = γ/2,
c_{m−1} = (−t)/(E_m − E_{m−1}) = (−t)/(+eFa) = −γ/2.

The second-order energy correction is

t²/(E_m − E_{m+1}) + t²/(E_m − E_{m−1}) = −t²/(eFa) + t²/(eFa) = 0.

The uphill neighbour pushes the level down as much as the downhill neighbour pushes it up. The state spreads, but through this order its energy stays put. The full solution must reproduce both results.

3. General t: solution in k space

Project Hψ = Eψ onto site n:

(E0 + eFa n − E) c_n = t(c_{n+1} + c_{n−1}). (1)

If c_n solves (1) at energy E, the sequence shifted by one site solves it at E + eFa. Levels therefore come in ladders of spacing eFa. This symmetry does not say how many ladders there are or where they sit, so (1) has to be solved.

Set θ = ka and define

f(θ) = Σ_n c_n e^{−inθ}, c_n = (1/2π) ∫_{−π}^{π} f(θ) e^{inθ} dθ.

For a normalizable eigenstate the right side of (1) is square-summable, and hence so is n c_n. This makes Σ|c_n| finite, by the Cauchy-Schwarz inequality applied to |c_n| = |n c_n|·(1/|n|) for n ≠ 0. So f is continuous and has period 2π.

Multiply (1) by e^{−inθ} and sum over n. Two identities are needed:

Σ_n n c_n e^{−inθ} = i df/dθ,
Σ_n (c_{n+1} + c_{n−1}) e^{−inθ} = (e^{iθ} + e^{−iθ}) f = 2 cos θ f.

The first holds because each differentiation gives −in, and i(−in) = n. The second follows by relabelling the summation index. Equation (1) becomes

i eFa df/dθ = (E − E0 + 2t cos θ) f. (2)

The infinite matrix has turned into a first-order differential equation, because the field term is linear in n. Dividing by i eFa and integrating, with f(0) = 1, gives

f(θ) = exp{−i[(E − E0)θ + 2t sin θ]/(eFa)}.

The sine has period 2π, but the linear term does not. The requirement f(θ + 2π) = f(θ) gives

exp[−2πi(E − E0)/(eFa)] = 1, so E − E0 = m eFa.

There is one ladder, and t has dropped out of the energies. With this E,

f_m(θ) = e^{−imθ} e^{−iγ sin θ},

and the inverse transform is

c_n^(m) = (1/2π) ∫ exp{i[(n − m)θ − γ sin θ]} dθ = J_{n−m}(γ). (3)

**Check in the site equation.** The integral of a derivative over a full period is zero:

0 = ∫ (d/dφ) e^{i(νφ − x sin φ)} dφ = i ∫ (ν − x cos φ) e^{i(νφ − x sin φ)} dφ.

Writing cos φ = (e^{iφ} + e^{−iφ})/2 gives

ν J_ν = (x/2)(J_{ν+1} + J_{ν−1}).

With ν = n − m and x = γ, multiplication by eFa gives (1) at E = E_m.

**Completeness.** Since |f_m| = 1,

Σ_n c_n^(m) c_n^(m') = (1/2π) ∫ f_m* f_m' dθ = (1/2π) ∫ e^{i(m−m')θ} dθ = δ_{mm'}.

Any square-integrable periodic h(θ) can be written as e^{−iγ sin θ} times another such function, which has a Fourier series in e^{−imθ}. The f_m therefore form a complete set, and no room remains for a continuous spectrum.

**Small-γ limit.** Split the exponential in the definition of J using −i sin φ = (e^{−iφ} − e^{iφ})/2:

e^{−ix sin φ} = Σ_{p,q} [(−x/2)^p/p!] [(x/2)^q/q!] e^{i(p−q)φ}.

After multiplication by e^{iνφ} and averaging over φ, the terms with q = p + ν survive. For ν ≥ 0,

J_ν(x) = Σ_{p≥0} (−1)^p (x/2)^{2p+ν}/[p!(p+ν)!]. (4)

Hence J_0 ≈ 1 − γ²/4, J_1 ≈ γ/2 and J_{−1} ≈ −γ/2, in agreement with section 2.

**Why other energies fail.** If (p+ν)! is replaced by Γ(p+ν+1), series (4) solves the same recurrence for non-integer ν, which seems to allow energies between the rungs. But its leading coefficient 1/Γ(ν+1) grows factorially in size as ν → −∞ through non-integers. At x = 2, with orders running in unit steps from −12.3 to 11.7, a numerical test found a magnitude above 10³ at the negative end and below 10⁻⁶ at the other. The recurrence is satisfied, but the sequence cannot be normalized.

**Numerical test of the whole result.** Chains of 121 sites were diagonalized for γ = 0.3, 2 and 7.5, and the 41 states nearest the middle were compared with the formulas. The largest level error was 7.1×10⁻¹⁵ eFa, and the largest amplitude error was 3.1×10⁻¹⁵.

4. How far the states extend

For f_m, equation (2) reads

i df_m/dθ = (m + γ cos θ) f_m.

The left side represents multiplication of c_n by n, so multiplication by n − m corresponds to multiplication of f_m by γ cos θ. Because |f_m| = 1,

<n − m> = (γ/2π) ∫ cos θ dθ = 0,
<(n − m)²> = (γ²/2π) ∫ cos²θ dθ = γ²/2.

The root-mean-square (rms) spread is therefore

Δx = aγ/√2 = √2 t/(eF). (5)

There is a simple picture for this length. Near site n the local band runs from E0 + eFa n − 2t to E0 + eFa n + 2t. It contains E_m when |n − m| ≤ γ, an interval of full width

2γa = 4t/(eF).

An electron in one band gains potential energy only by giving up band energy, and the band can supply at most 4t. It turns back where that supply ends.

Far outside this interval the amplitude falls faster than any exponential. In (4), (p+ν)! ≥ ν!(ν+1)^p. Taking absolute values term by term gives, for ν = |n − m|,

|J_ν(γ)| ≤ [(γ/2)^ν/ν!] exp[γ²/(4(ν+1))].

For large ν the last factor tends to 1 and the factorial controls the decay.

**Strong-field limit.** For γ ≪ 1 the state sits on one site, with probability J_0² ≈ 1 − γ²/2 there.

**Weak-field limit.** For γ ≫ 1 the state covers many sites and its length grows as 1/F. The limit F → 0 is singular on an infinite chain: the spectrum is discrete for every F > 0 and a continuous band at F = 0. On a chain of length L there is no conflict. Once 4t/(eF) exceeds L, even a state centred in the middle of the chain would extend past both ends, and the ladder description fails. Because of the tails the failure sets in somewhat earlier. On a chain of 40 sites, with L = 40a, the middle spacing exceeds eFa by 0.5 per cent at 4t/(eF) = 0.8 L, by 5 per cent at 0.9 L and by 18 per cent at L.

5. Motion in time

Expand any initial state in the ladder states. After a time T the coefficient of state m has gained the phase factor exp(−iE_m T/ħ). At

T_B = h/(eFa)

this factor is exp(−iE0 T_B/ħ) e^{−2πim}. The second part is 1 for every m, so the whole state returns apart from a common phase. This is the Bloch oscillation, and T_B does not depend on t.

The displacement follows from energy conservation. The time-dependent form of (2) is

iħ ∂f/∂T = (E0 + i eFa ∂/∂θ − 2t cos θ) f.

Multiply by f* and subtract the complex conjugate. The real terms cancel, leaving

∂|f|²/∂T = (eFa/ħ) ∂|f|²/∂θ.

The distribution |f|² moves rigidly towards smaller θ at the rate eFa/ħ, which is ħ dk/dT = −eF. After half a period it has moved by π, so <cos θ> has changed from its initial value C to −C. Conservation of eFa<n> − 2t<cos θ> requires

eFa Δn = 2t(−C − C), so Δn = −2γC.

For a packet that starts near the bottom of the band, C > 0 and the half-period displacement is downhill, against the field direction. For one that starts near the top, C < 0 and the displacement is uphill.

This was tested with γ = 3 and the packet c_n ∝ exp[−n²/(4·2.5²)], for which C = 0.9802. The formula gives −2·3·0.9802 = −5.881 sites. Direct evolution on a 121-site chain gave −5.8812 sites, and after a full period the packet returned.

6. Generalization: any single band

Let the band be

ε(θ) = E0 − 2 Σ_{j≥1} t_j cos jθ,

where t_j couples sites j apart, t_1 = t, and E0 is the average of ε over θ. The field still acts only through the site energies. Equation (2) becomes i eFa df/dθ = [E − ε(θ)] f, with solution

f(θ) = exp{−(i/eFa)[Eθ − ∫_0^θ ε(θ') dθ']}.

Periodicity requires 2πE − ∫_{−π}^{π} ε dθ = 2πm eFa, and therefore

E_m = (1/2π) ∫_{−π}^{π} ε(θ) dθ + m eFa = E0 + m eFa.

The spacing survives for any band shape, and the ladder is anchored at the band average. The amplitudes are in general no longer single Bessel functions. With γ_j = 2t_j/(eFa),

f_m = exp{−i[mθ + Σ_j (γ_j/j) sin jθ]},
<(n − m)²> = ½ Σ_j γ_j².

The variance follows as before: n − m now acts as Σ_j γ_j cos jθ, and cosines of different j are orthogonal. Setting t_j = 0 for j > 1 recovers (3) and (5).

7. A semiconductor superlattice

**Setting.** In a crystal with a period of a few ångströms, the step eFa is small at ordinary fields. A superlattice has a much longer period and a narrow lowest band, called a miniband. The inputs here are rough typical values for GaAs wells and AlGaAs barriers: wells of 6.5 nm, barriers of 3.5 nm, barrier height 0.23 eV and effective mass 0.067 electron masses in both layers. The period is a = 10.0 nm and the field is 5.0 kV/cm, or 0.005 MV/cm.

The Bloch states of this square-well potential were expanded in plane waves. The lowest miniband runs from 49.87 to 68.34 meV. Matching the wave function and its mass-weighted slope at the layer boundaries gives 49.86 and 68.33 meV. The hopping is the Fourier component

t = −(1/2π) ∫ ε(θ) cos θ dθ = 4.582 meV.

The next two hoppings are −0.315 and 0.035 meV. The average energy, 58.46 meV (58.455 meV from layer matching, so the last digit is uncertain by one unit), fixes the rung m = 0. It lies below the middle of the miniband because t_2 is negative: the middle is at E0 − 2t_2 when the t_j with even j > 2 are neglected.

**Main numbers.** The field is 5×10⁻⁴ V/nm, so eF = 0.5 meV/nm and

eFa = 0.5 × 10.0 = 5.0 meV,
γ = 2 × 4.582/5.0 = 1.83,
Δx = √2 × 4.582/0.5 = 13.0 nm,
4t/(eF) = 18.33/0.5 = 36.7 nm,
T_B = h/(5.0 meV) = 0.827 ps.

With the nearest-neighbour hopping t alone, the probability is 0.103 on the central site, 0.339 on each nearest neighbour, 0.099 on each second neighbour and 0.011 on each third. The state is centred on site m, yet it is most likely to be found one site away. The sites with |n − m| ≤ γ are the centre and its two neighbours, and they hold 0.103 + 2 × 0.3386 = 0.780 of the probability. The remaining 22 per cent lies beyond the turning points, so at this γ they mark a scale and not a sharp boundary.

**Higher fields, same superlattice.** At 20 kV/cm, eFa = 20 meV, γ = 0.458 and Δx = 3.24 nm, with probability 0.899 on the central site. At 50 kV/cm these become 50 meV, 0.183, 1.30 nm and 0.983. The value γ = 1 is reached at 9.2 kV/cm. These lengths describe the spread over site labels; the finite width of each well orbital is not included.

**Farther hoppings.** At 5 kV/cm the squared overlap between the Bessel state and the state with t_2 and t_3 included is 0.998. Section 6 explains the size. The main extra phase is (γ_2/2) sin 2θ, with γ_2/2 = −0.315/5.0 = −0.063. Averaging its exponential over θ gives J_0(0.063) ≈ 1 − 0.063²/4 = 0.9990, whose square is 0.998. The overlap changes only at second order in γ_2, but the site probabilities change at first order, and the state loses its left-right symmetry. With the farther hoppings the probability is 0.364 on the uphill neighbour and 0.314 on the downhill one, in place of 0.339 on each. On the second neighbours it is 0.092 uphill and 0.104 downhill.

**Higher minibands.** The gap to the second miniband is 110.5 meV. To size the coupling across it, the full plane-wave state was started at the miniband bottom, the field was switched on suddenly, and the motion was followed for five Bloch periods. The largest population outside the lowest miniband was 2.9×10⁻⁴ at 5 kV/cm, 3.8×10⁻³ at 20 kV/cm and 6.1×10⁻² at 50 kV/cm. This population can contain both reversible polarization and Zener tunnelling, and the calculation does not separate them. The number of periods was held fixed, so the elapsed time was shorter at higher field. The population does not rise smoothly with field. The averages of the two lowest minibands are 159.6 meV apart, and the transfer is resonantly enhanced when this separation is close to a whole number of steps eFa, as near 40 kV/cm (four steps) and 53 kV/cm (three steps). The five-period peak is 5.9×10⁻² at 40 kV/cm, 2.0×10⁻² at 44 kV/cm and 0.17 at 52 and 54 kV/cm, so the value at 50 kV/cm lies on the flank of a resonance. The phase gained in the first period at 5 kV/cm places the ladder 8 µeV below the miniband average, a small fraction of the 5 meV step. Thus the one-band model is good at 5 kV/cm over this time and visibly less so at 50 kV/cm.

**Comparison with real samples.** Wannier-Stark ladders have been resolved in optical spectra of GaAs/AlGaAs superlattices. For a real sample the assumption of a common mass in both layers has to be examined. Raising the barrier mass to 0.09 electron masses reduces the miniband width from 18.47 to 12.93 meV. With t taken as a quarter of the width, γ falls to 1.29 and Δx to about 9 nm. The spacing eFa does not move, since it contains only the field and the period. Where the layers are uniform and the electron-hole attraction discussed below is negligible, a measured spacing is therefore a test of the local field, while the spread depends on the details of the barriers.

**Scattering and temperature.** A rung is resolved when its broadening, of order ħ/τ for scattering time τ, is well below eFa. A rough τ of 1 ps at 10 K gives 0.66 meV, and eFaτ/ħ = 7.6. A rough 0.2 ps at 300 K gives 3.29 meV and a ratio of 1.5, so at 5 kV/cm the broadening is comparable with the step and neighbouring rungs overlap. The thermal energy at 300 K, 25.9 meV, exceeds several steps. It does not enter the rung energies in this model.

**Finite length and field uniformity.** In a chain of 40 periods at 5 kV/cm, the middle spacing is 1.000000 eFa, but the first spacing at the end is 1.48 eFa. A state whose Bessel tail would pass the end cannot keep its form. Residual charge is a stronger restriction. A rough uncompensated density of 10¹⁵ cm⁻³, with relative permittivity 12.9, changes the field by 0.14 kV/cm per period. That is 2.8 per cent of the applied field for each period, and over 40 periods it adds up to 5.6 kV/cm, more than the applied field itself. A regular ladder over the whole stack needs a much lower charge density or a higher field.

**Optical experiments.** Light creates an electron and a hole, which attract each other. For point charges one period apart, the Coulomb energy is 11.2 meV, more than twice the step at 5 kV/cm. This is a scale and not a binding energy: the pair is spread along the layers, which lowers the value. The attraction is still comparable with the step, so the one-electron ladder alone cannot give the positions of the optical lines. At 20 kV/cm the step exceeds the point-charge estimate, but the lines are still shifted.

**Motion along the layers.** If the mass is the same in both layers, this motion separates and adds its own kinetic energy to E_m. Within the one-band model, each rung is then the lower edge of a continuum, and the discrete spectrum belongs to the motion along x. Zener tunnelling to higher minibands gives the rungs a finite width. With different masses the barrier felt by the electron depends on its in-plane momentum, so t and γ do too.

**Breakdown.** The field of 5 kV/cm is about 1 per cent of a rough breakdown field of 400 kV/cm. Other conditions matter more for seeing the ladder at this field. They include scattering, field uniformity, the uniformity of the layers and, for optical lines, the electron-hole attraction. The layers matter because one monolayer (about 0.28 nm) more or less in a well of this kind shifts its level by about 3 meV, more than half the step at 5 kV/cm.

Calculated quantities

```
INPUTS (rough typical GaAs/AlGaAs superlattice)
well, barrier, period: 6.5, 3.5, 10.0 nm
barrier height: 0.23 eV; mass: 0.067 m_e
field: 5.0 kV/cm = 0.005 MV/cm
GENERAL TESTS (units of eFa, three values of gamma)
largest level error: 7.1e-15; amplitude error: 3.1e-15
packet test, gamma = 3.0: initial <cos> = 0.9802
packet half-period displacement: -5.8812 sites
MINIBAND
bottom, top, average: 49.87, 68.34, 58.46 meV
edges from layer matching: 49.86, 68.33 meV
width: 18.47 meV; gap to second miniband: 110.5 meV
hopping t: 4.582 meV; 4t: 18.33 meV
second, third hopping: -0.315, 0.035 meV
LADDER AT THE MAIN FIELD
spacing eFa: 5.000 meV; gamma: 1.8328
distance 0 sites: amplitude 0.3209, probability 0.10300
distance 1 sites: amplitude 0.5819, probability 0.33855
distance 2 sites: amplitude 0.3140, probability 0.09861
distance 3 sites: amplitude 0.1035, probability 0.01071
distance 4 sites: amplitude 0.0248, probability 0.00061
distance 5 sites: amplitude 0.0047, probability 0.00002
rms spread: 1.296 sites = 12.96 nm
full classical width 4t/(eF): 36.7 nm
probability within gamma sites of centre: 0.7801
Bloch period: 0.827 ps
field at which gamma = 1: 9.16 kV/cm
FIELD DEPENDENCE (outside = peak population of higher minibands)
5 kV/cm: eFa 5.0 meV, gamma 1.833, rms 12.96 nm, centre 0.1030, outside 2.9e-04
20 kV/cm: eFa 20.0 meV, gamma 0.458, rms 3.24 nm, centre 0.8991, outside 3.8e-03
50 kV/cm: eFa 50.0 meV, gamma 0.183, rms 1.30 nm, centre 0.9833, outside 6.1e-02
NEGLECTED EFFECTS AT THE MAIN FIELD
squared overlap with state including farther hoppings: 0.99801
ladder shift by higher minibands: -8.3 micro-eV
miniband width with barrier mass 0.09 m_e: 12.93 meV
10 K: kT 0.86 meV; rough tau 1.0 ps, hbar/tau 0.66 meV, eFa tau/hbar 7.60
300 K: kT 25.85 meV; rough tau 0.2 ps, hbar/tau 3.29 meV, eFa tau/hbar 1.52
40-period chain, end spacing/eFa: 1.483
40-period chain, middle spacing/eFa: 1.000000
rough relative permittivity: 12.9
rough residual charge 1e+15 cm^-3: field change 0.140 kV/cm per period
electron-hole Coulomb energy at one period: 11.2 meV
field / rough breakdown field (400 kV/cm): 0.0125
```
